# Stable charge states of the silicon vacancy from two levels: a numerical check

```python
"""Silicon vacancy with charge states 2+, + and 0.
Result under test: if the level (2+/+) lies above the level (+/0), the
state V+ never has the lowest formation energy, and the ground state
changes from V2+ to V0 at the mean of the two levels.
Symbols: fermi = Fermi energy above the valence edge (eV);
E_q = A_q + q*fermi = formation energy of charge state q;
U = A_2 + A_0 - 2*A_1 = effective interaction of the two electrons.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, logsumexp

K_B = const.k / const.e                     # eV/K
LEVEL_2P_P, LEVEL_P_0 = 0.13, 0.05          # given levels, eV
A_NEUTRAL = 3.6                             # rough formation energy, eV
CHARGES = np.array([2, 1, 0])


def intercepts(upper, lower):
    """Formation energies at fermi = 0 for charges 2, 1, 0."""
    a_one = A_NEUTRAL - lower
    return np.array([a_one - upper, a_one, A_NEUTRAL])


def energies(fermi, a):
    return a + CHARGES * fermi


def crossing(i, j, a):
    """Fermi energy at which two formation-energy lines meet."""
    return brentq(lambda f: energies(f, a)[i] - energies(f, a)[j],
                  -3, 3, xtol=1e-13)


a = intercepts(LEVEL_2P_P, LEVEL_P_0)
level_2p_0 = crossing(0, 2, a)
U = a[0] + a[2] - 2 * a[1]
assert abs(level_2p_0 - (LEVEL_2P_P + LEVEL_P_0) / 2) < 1e-10
assert abs(U - (LEVEL_P_0 - LEVEL_2P_P)) < 1e-10

# Direct search for the ground state over the whole silicon gap
grid = np.linspace(0, 1.12, 11201) + 3e-5
table = np.array([energies(f, a) for f in grid])
ground = CHARGES[np.argmin(table, axis=1)]
assert set(ground) == {0, 2}
jump = grid[np.where(np.diff(ground) != 0)[0]]
assert len(jump) == 1 and abs(jump[0] - level_2p_0) < 2e-4
excess = table[:, 1] - table.min(axis=1)
assert np.allclose(excess, -U / 2 + abs(grid - level_2p_0), atol=1e-10)

# Ordering rule on random levels, with both orders present
rng = np.random.default_rng(4)
stable_cases = 0
wide_grid = np.linspace(-0.1, 0.6, 7001)
for upper, lower in rng.uniform(0, 0.5, (200, 2)):
    if abs(upper - lower) < 1e-3:
        continue
    trial = intercepts(upper, lower)
    lines = trial + wide_grid[:, None] * CHARGES
    found = bool(np.any(np.argmin(lines, axis=1) == 1))
    assert found == (upper < lower)
    stable_cases += found
assert 20 < stable_cases < 180

# Lattice model: minimise over the coordinate Q for n = 0, 1, 2 electrons
E_SITE, U_BARE, STIFFNESS = 0.295, 0.25, 1.0


def model_levels(relax):
    coupling = np.sqrt(2 * STIFFNESS * relax)
    total = []
    for n in range(3):
        def energy(Q):
            return (n * E_SITE + U_BARE * n * (n - 1) / 2
                    - coupling * n * Q + STIFFNESS * Q**2 / 2)
        total.append(minimize_scalar(energy, bracket=(-1, 2)).fun)
    return np.diff(total)


RELAX, RELAX_WEAK = 0.165, 0.10
first, second = model_levels(RELAX)
first_weak, second_weak = model_levels(RELAX_WEAK)
first_rigid, second_rigid = model_levels(0.0)
assert abs(first - LEVEL_2P_P) < 1e-7 and abs(second - LEVEL_P_0) < 1e-7
assert abs((second - first) - (U_BARE - 2 * RELAX)) < 1e-7
assert abs((second_weak - first_weak) - (U_BARE - 2 * RELAX_WEAK)) < 1e-7
assert second < first and second_weak > first_weak

# Thermal populations, including spin and distortion-axis degeneracy
G = np.array([1, 6, 3])


def log_shares(fermi, T):
    w = np.log(G) - (energies(fermi, a) - A_NEUTRAL) / (K_B * T)
    return w - logsumexp(w)


def peak_share(T):
    best = minimize_scalar(lambda f: -log_shares(f, T)[1],
                           bounds=(0, 0.18), method="bounded",
                           options={"xatol": 1e-10})
    return np.exp(-best.fun)


def equal_point(T):
    return brentq(lambda f: log_shares(f, T)[0] - log_shares(f, T)[2],
                  -0.5, 0.5, xtol=1e-13)


temperatures = (20, 77, 300)
for T in temperatures:
    r = G[1] * np.exp(U / (2 * K_B * T)) / (2 * np.sqrt(G[0] * G[2]))
    assert abs(peak_share(T) / (r / (1 + r)) - 1) < 1e-5
    shift = -K_B * T / 2 * np.log(G[2] / G[0])
    assert abs(equal_point(T) - level_2p_0 - shift) < 1e-10
T_equal = brentq(lambda T: peak_share(T) - 1 / 3, 100, 1000)
T_formula = -U / (2 * K_B * np.log(G[1] / np.sqrt(G[0] * G[2])))
assert abs(T_equal / T_formula - 1) < 1e-5

# Hole density that places the Fermi level at the (2+/0) level
T_COLD, MASS_RATIO = 77, 0.8
kT = K_B * T_COLD
N_v = 2 * (2 * np.pi * MASS_RATIO * const.m_e * const.k * T_COLD
           / const.h**2)**1.5 * 1e-6
p_boltzmann = N_v * np.exp(-level_2p_0 / kT)
# substitution x = t*t removes the square-root edge of the band density
integral = quad(lambda t: 2 * t * t / (1 + np.exp(t * t + level_2p_0 / kT)),
                0, 7, epsabs=0, epsrel=1e-10)[0]
p_fermi = N_v * 2 / np.sqrt(np.pi) * integral
statistics_error = abs(p_boltzmann / p_fermi - 1)
assert statistics_error < 1e-5


# Periodic images of a point charge in a cubic cell with background
def madelung(eta, reach=7):
    m = np.arange(-reach, reach + 1)
    x, y, z = np.meshgrid(m, m, m)
    d2 = (x**2 + y**2 + z**2).ravel().astype(float)
    d2 = d2[d2 > 0]
    d = np.sqrt(d2)
    real = np.sum(erfc(eta * d) / d)
    wave = np.sum(np.exp(-np.pi**2 * d2 / eta**2) / (np.pi * d2))
    return -(real + wave - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


alpha = madelung(2.0)
assert abs(alpha - madelung(1.3)) < 1e-9
assert abs(alpha - madelung(2.7)) < 1e-9
LATTICE_NM, REPEATS, EPS_R = 0.543, 3, 11.7
L_nm = REPEATS * LATTICE_NM
C = alpha * const.e / (8 * np.pi * const.epsilon_0 * EPS_R * L_nm * 1e-9)
a_cell = a - C * CHARGES**2
cell_levels = [crossing(0, 1, a_cell), crossing(1, 2, a_cell),
               crossing(0, 2, a_cell)]
true_levels = np.array([LEVEL_2P_P, LEVEL_P_0, level_2p_0])
assert np.allclose(cell_levels - true_levels, [3 * C, C, 2 * C], atol=1e-10)
U_cell = a_cell[0] + a_cell[2] - 2 * a_cell[1]
assert abs(U_cell - (U - 2 * C)) < 1e-10

print(f"given level (2+/+): {LEVEL_2P_P:.2f} eV")
print(f"given level (+/0): {LEVEL_P_0:.2f} eV")
print(f"rough neutral formation energy: {A_NEUTRAL:.2f} eV")
print("A_2, A_1, A_0:", " ".join(f"{v:.2f}" for v in a), "eV")
print("Fermi energy | E(2+) E(+) E(0) | V+ above ground state (eV)")
for f in (0.0, 0.05, 0.09, 0.13, 0.20):
    e = energies(f, a)
    print(f"{f:.2f} | {e[0]:.2f} {e[1]:.2f} {e[2]:.2f} | {e[1]-min(e):.2f}")
print(f"level (2+/0): {level_2p_0:.3f} eV = {1000*level_2p_0:.0f} meV")
print(f"effective U: {U:.3f} eV")
print(f"smallest height of V+ on grid: {excess.min():.3f} eV")
print(f"random level pairs with V+ stable: {stable_cases} of 200")
print(f"model e0, U0, R: {E_SITE:.3f} {U_BARE:.3f} {RELAX:.3f} eV")
print(f"model levels, rigid: {first_rigid:.3f} {second_rigid:.3f} eV")
print(f"model levels, relaxed: {first:.3f} {second:.3f} eV")
print(f"model levels, R={RELAX_WEAK:.2f} eV: "
      f"{first_weak:.3f} {second_weak:.3f} eV")
print("degeneracies g2, g1, g0:", *G)
for T in temperatures:
    print(f"T={T} K: kT={1000*K_B*T:.2f} meV, largest V+ share="
          f"{100*peak_share(T):.2g} %, equal V2+/V0 at "
          f"{equal_point(T):.4f} eV")
print(f"V+ draws level with V2+ and V0 at: {T_equal:.0f} K")
print(f"rough hole mass ratio: {MASS_RATIO:.1f}")
print(f"valence-band density at 77 K: {N_v:.2e} cm^-3")
print(f"hole density for Fermi level at (2+/0), 77 K: {p_fermi:.1e} cm^-3")
print(f"relative error of Boltzmann statistics: {statistics_error:.1e}")
print(f"cell: {8*REPEATS**3} atoms, edge {L_nm:.3f} nm, eps_r {EPS_R:.1f}")
print(f"cubic-cell constant alpha: {alpha:.4f}")
print(f"image energy C for q=1: {C:.3f} eV")
print("uncorrected levels (2+/+), (+/0), (2+/0):",
      " ".join(f"{v:.3f}" for v in cell_levels), "eV")
print(f"uncorrected U: {U_cell:.3f} eV")
print("success")
```

Running it gives:

```
given level (2+/+): 0.13 eV
given level (+/0): 0.05 eV
rough neutral formation energy: 3.60 eV
A_2, A_1, A_0: 3.42 3.55 3.60 eV
Fermi energy | E(2+) E(+) E(0) | V+ above ground state (eV)
0.00 | 3.42 3.55 3.60 | 0.13
0.05 | 3.52 3.60 3.60 | 0.08
0.09 | 3.60 3.64 3.60 | 0.04
0.13 | 3.68 3.68 3.60 | 0.08
0.20 | 3.82 3.75 3.60 | 0.15
level (2+/0): 0.090 eV = 90 meV
effective U: -0.080 eV
smallest height of V+ on grid: 0.040 eV
random level pairs with V+ stable: 109 of 200
model e0, U0, R: 0.295 0.250 0.165 eV
model levels, rigid: 0.295 0.545 eV
model levels, relaxed: 0.130 0.050 eV
model levels, R=0.10 eV: 0.195 0.245 eV
degeneracies g2, g1, g0: 1 6 3
T=20 K: kT=1.72 meV, largest V+ share=1.4e-08 %, equal V2+/V0 at 0.0891 eV
T=77 K: kT=6.64 meV, largest V+ share=0.42 %, equal V2+/V0 at 0.0864 eV
T=300 K: kT=25.85 meV, largest V+ share=27 %, equal V2+/V0 at 0.0758 eV
V+ draws level with V2+ and V0 at: 374 K
rough hole mass ratio: 0.8
valence-band density at 77 K: 2.33e+18 cm^-3
hole density for Fermi level at (2+/0), 77 K: 3.0e+12 cm^-3
relative error of Boltzmann statistics: 4.5e-07
cell: 216 atoms, edge 1.629 nm, eps_r 11.7
cubic-cell constant alpha: 2.8373
image energy C for q=1: 0.107 eV
uncorrected levels (2+/+), (+/0), (2+/0): 0.452 0.157 0.304 eV
uncorrected U: -0.294 eV
success
```
